# Why selected inversion alone does not supply Fock exchange: verification in Python

```python
"""Selected inversion gives the inverse of a sparse matrix only on the filled
pattern of its factor; Fock exchange needs density-matrix elements beyond it.
Padding the pattern supplies them at the price of more fill and more work.

H: lattice Hamiltonian (eV), P: spin-summed density matrix at half filling,
A = H - i*y = L D L^T, Z = inverse of A, cols[j]: rows below the diagonal in
column j of L, partners[j]: later indices k for which Z[j,k] is computed.
R: padding radius in lattice steps. Work: multiplications per pole."""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import erf

HARTREE = physical_constants["Hartree energy in eV"][0]


def minimum_degree(pattern):
    """Greedy elimination order: always remove the vertex of least degree."""
    near = [set(np.flatnonzero(row).tolist()) - {i}
            for i, row in enumerate(pattern)]
    alive, order = set(range(len(near))), []
    while alive:
        v = min(alive, key=lambda u: (len(near[u]), u))
        order.append(v)
        alive.remove(v)
        for u in near[v]:
            near[u] |= near[v]
            near[u] -= {u, v}
    return np.array(order)


def factor_columns(pattern, order):
    """Symbolic elimination."""
    G = pattern[np.ix_(order, order)].copy()
    cols = []
    for j in range(len(G)):
        C = j + 1 + np.flatnonzero(G[j + 1:, j])
        G[np.ix_(C, C)] = True
        cols.append(C)
    return cols


def close_set(wanted, order, cols):
    """Smallest set containing 'wanted' that the recurrence can compute."""
    W = wanted[np.ix_(order, order)].copy()
    partners = []
    for j, C in enumerate(cols):
        W[j, C] = True
        W[C, j] = True
        J = j + 1 + np.flatnonzero(W[j, j + 1:])
        W[np.ix_(C, J)] = True
        W[np.ix_(J, C)] = True
        partners.append(J)
    return partners


def factorize(A, cols):
    A = A.astype(complex)
    d, L = np.zeros(len(A), complex), []
    for j, C in enumerate(cols):
        d[j] = A[j, j]
        column = A[C, j].copy()
        L.append(column / d[j])
        A[np.ix_(C, C)] -= np.outer(L[j], column)
    return L, d


def selected_inverse(L, d, cols, partners):
    """Uncomputed elements stay NaN, so an illegal read would be visible."""
    Z = np.full((len(d), len(d)), np.nan, complex)
    for j in range(len(d) - 1, -1, -1):
        C, J = cols[j], partners[j]
        row = -L[j] @ Z[np.ix_(C, J)]
        Z[j, J] = row
        Z[J, j] = row
        Z[j, j] = 1 / d[j] - L[j] @ Z[C, j]
    return Z


def fill(cols):
    return sum(len(C) for C in cols)


def inversion_work(cols, partners):
    return sum(len(C) * (len(J) + 1) for C, J in zip(cols, partners))


def factor_work(cols):
    return sum(len(C) * (len(C) + 1) // 2 for C in cols)


def delivered_mask(order, partners):
    M = np.eye(len(order), dtype=bool)
    for j, J in enumerate(partners):
        M[order[j], order[J]] = True
        M[order[J], order[j]] = True
    return M


# ---- Coulomb and exchange matrices for a chain of s Gaussians --------------
alpha, spacing, n_gauss = 0.4, 3.0, 12          # bohr^-2, bohr
x = spacing * np.arange(n_gauss)
S = np.exp(-alpha * (x[:, None] - x[None, :])**2 / 2)
mid = (x[:, None] + x[None, :]) / 2


def gaussian_repulsion(r):
    r = np.abs(r)
    safe = np.where(r < 1e-9, 1.0, r)
    return np.where(r < 1e-9, 2 * np.sqrt(alpha / np.pi),
                    erf(np.sqrt(alpha) * safe) / safe)


for r_test in (0.0, 1.5, 6.0):                  # check by Fourier quadrature
    numeric = 2 / np.pi * quad(lambda k: np.exp(-k * k / (4 * alpha))
                               * np.sinc(k * r_test / np.pi), 0, 12)[0]
    assert abs(numeric - gaussian_repulsion(r_test)) < 1e-8
eri = (S[:, :, None, None] * S[None, None, :, :]
       * gaussian_repulsion(mid[:, :, None, None] - mid[None, None, :, :]))
site_e = np.where(np.arange(n_gauss) % 2 == 0, -0.6, -0.5)
h_g = 0.875 * S * (site_e[:, None] + site_e[None, :])
np.fill_diagonal(h_g, site_e)
orbitals = eigh(h_g, S)[1][:, :n_gauss // 2]
P_g = 2 * orbitals @ orbitals.T
J_g = np.einsum("ijkl,kl->ij", eri, P_g)
K_g = np.einsum("ikjl,kl->ij", eri, P_g)
step = np.abs(np.subtract.outer(np.arange(n_gauss), np.arange(n_gauss)))
K_cut = np.einsum("ikjl,kl->ij", eri, np.where(step <= 2, P_g, 0))
ga, gb = 3, 8
assert abs(J_g[ga, gb]) < 1e-10 * abs(K_g[ga, gb])
assert abs(K_cut[ga, gb]) < 0.05 * abs(K_g[ga, gb])
mo = np.einsum("ijkl,ia,jb,kb,lc->ac", eri, orbitals, orbitals,
               orbitals, orbitals, optimize=True)
assert abs(-np.trace(mo) + 0.25 * np.sum(P_g * K_g)) < 1e-10

# ---- lattice model and its exact density matrix ---------------------------
side, t, delta, U = 16, 1.0, 1.0, 4.0           # energies in eV
N = side * side
ix, iy = np.divmod(np.arange(N), side)
dx = np.abs(ix[:, None] - ix[None, :])
dy = np.abs(iy[:, None] - iy[None, :])
steps = dx + dy
v = U / np.sqrt(1 + dx**2 + dy**2)
H = -t * (steps == 1) + np.diag(delta * (-1.0)**(ix + iy))
levels, vectors = np.linalg.eigh(H)
occupied = vectors[:, levels < 0]
P = 2 * occupied @ occupied.T
assert occupied.shape[1] == N // 2
assert np.abs(levels).min() >= delta - 1e-12
assert np.allclose(np.sum(P**2, axis=1), 2 * np.diag(P), atol=1e-11)

# ---- pole sum for the sign function ---------------------------------------
n_poles = 12
h_min, h_max = delta, np.sqrt(delta**2 + 16 * t**2)
scale = np.sqrt(h_min * h_max)
theta = (np.arange(n_poles) + 0.5) * np.pi / (2 * n_poles)
pole_y = scale * np.tan(theta)
weight = scale / (n_poles * np.cos(theta)**2)
for count in (2, 3):                            # closed form of the error
    th = (np.arange(count) + 0.5) * np.pi / (2 * count)
    yy, ww = scale * np.tan(th), scale / (count * np.cos(th)**2)
    for h in (1.0, 1.7, 4.0):
        summed = np.sum(ww * np.real(1 / (h - 1j * yy)))
        power = ((scale - h) / (scale + h))**(2 * count)
        assert abs(summed - (1 - power) / (1 + power)) < 1e-12
worst = ((scale - h_min) / (scale + h_min))**(2 * n_poles)
pole_bound = 2 * worst / (1 + worst)


def density_from_poles(order, cols, partners):
    Hp = H[np.ix_(order, order)]
    result = np.eye(N)
    for y, w in zip(pole_y, weight):
        L, d = factorize(Hp - 1j * y * np.eye(N), cols)
        result = result - w * selected_inverse(L, d, cols, partners).real
    back = np.empty((N, N))
    back[np.ix_(order, order)] = result
    return back


pattern = steps <= 1
order0 = minimum_degree(pattern)
cols0 = factor_columns(pattern, order0)
P_sel = density_from_poles(order0, cols0, cols0)
given = np.isfinite(P_sel)
assert np.array_equal(given, delivered_mask(order0, cols0))
assert np.all(given[pattern]) and not np.all(given)
error_sel = np.max(np.abs(P_sel[given] - P[given]))
assert error_sel < pole_bound + 1e-11
band_sel = np.sum(P_sel[pattern] * H[pattern])
band_exact = 2 * levels[levels < 0].sum()
assert abs(band_sel - band_exact) < 1e-7
row_order = np.arange(N)
given_row = delivered_mask(row_order, factor_columns(pattern, row_order))
assert np.any(given & ~given_row) and np.any(given_row & ~given)
hidden = np.where(given, 0, np.abs(P))
hi, hj = np.unravel_index(np.argmax(hidden), hidden.shape)
assert hidden[hi, hj] > 1e-3


def exchange(mask):
    return -0.25 * np.sum(P[mask]**2 * v[mask]) / N


E_full = exchange(np.ones((N, N), bool))

# ---- padding against the sparse factor with a larger wanted set ------------
table, saved = [], {}
for R in (1, 2, 3, 4, 6, 2 * side - 2):
    want = steps <= R
    order = minimum_degree(want)
    cols = factor_columns(want, order)
    partners = close_set(want, order0, cols0)
    saved[R] = (order, cols, partners)
    table.append((R, (want.sum() - N) // 2, fill(cols), factor_work(cols),
                  inversion_work(cols, cols), inversion_work(cols0, partners),
                  1000 * (exchange(want) - E_full)))
assert all(b[2] > a[2] and b[4] > a[4] for a, b in zip(table, table[1:]))
assert table[0][4] == table[0][5]

R_run = 4
order4, cols4, partners4 = saved[R_run]
want4 = steps <= R_run
P_pad = density_from_poles(order4, cols4, cols4)
P_ext = density_from_poles(order0, cols0, partners4)
error_pad = np.max(np.abs(P_pad[want4] - P[want4]))
error_ext = np.max(np.abs(P_ext[want4] - P[want4]))
assert error_pad < pole_bound + 1e-11 and error_ext < pole_bound + 1e-11

# same order: sparse fill and closed set both lie inside the padded fill
sparse4 = factor_columns(pattern, order4)
closed4 = close_set(want4, order4, sparse4)
for big, small, J in zip(cols4, sparse4, closed4):
    assert set(small) <= set(big) and set(J) <= set(big)

# chain with nearest-neighbour coupling: counted work against closed forms
n_c, r_c = 60, 5
gap_c = np.abs(np.subtract.outer(np.arange(n_c), np.arange(n_c)))
natural = np.arange(n_c)
pad_c = factor_columns(gap_c <= r_c, natural)
thin_c = factor_columns(gap_c <= 1, natural)
work_pad_c = inversion_work(pad_c, pad_c)
work_thin_c = inversion_work(thin_c, close_set(gap_c <= r_c, natural, thin_c))
assert work_pad_c == ((n_c - r_c) * r_c * (r_c + 1)
                      + (r_c - 1) * r_c * (r_c + 1) // 3)
assert work_thin_c == (n_c - r_c) * r_c + r_c * (r_c - 1) // 2 + n_c - 1

# exchange inside the Hamiltonian turns padded zeros into real nonzeros
R_f = 3
order3, cols3, _ = saved[R_f]
fock = H - 0.5 * np.where(steps <= R_f, v * P, 0)
y_mid = pole_y[n_poles // 2]


def real_nonzeros(matrix):
    M = matrix[np.ix_(order3, order3)] - 1j * y_mid * np.eye(N)
    L, _ = factorize(M, cols3)
    return sum(int(np.sum(np.abs(column) > 1e-14)) for column in L)


nz_H, nz_F = real_nonzeros(H), real_nonzeros(fock)
assert nz_H <= fill(factor_columns(pattern, order3)) < fill(cols3)
assert nz_F > 0.95 * fill(cols3)

# ---- report ---------------------------------------------------------------
print(f"Gaussian chain: {n_gauss} functions, exponent {alpha} bohr^-2,"
      f" spacing {spacing} bohr")
print(f"pair {gb - ga} sites apart: overlap {S[ga, gb]:.2e},"
      f" P {P_g[ga, gb]:.5f}")
print(f"  Coulomb element J  {J_g[ga, gb] * HARTREE:.2e} eV")
print(f"  exchange element K {K_g[ga, gb] * HARTREE:.5f} eV")
print(f"  K with P cut beyond 2 sites {K_cut[ga, gb] * HARTREE:.2e} eV")
print(f"lattice {side} x {side}, N = {N}, hopping {t} eV,"
      f" site energies +-{delta} eV, U {U} eV")
print(f"gap {levels[N // 2] - levels[N // 2 - 1]:.4f} eV")
print(f"poles {n_poles}, scale s {scale:.4f} eV, error bound {pole_bound:.2e}")
print(f"largest error of delivered P elements {error_sel:.2e}")
print(f"band energy, selected inversion {band_sel / N:.8f} eV per site")
print(f"band energy, diagonalization    {band_exact / N:.8f} eV per site")
print(f"pairs: all {N * (N - 1) // 2}, in H {(pattern.sum() - N) // 2},"
      f" delivered {(given.sum() - N) // 2}")
for s in (2, 4, 6):
    at = steps == s
    print(f"distance {s}: delivered {100 * given[at].mean():.1f} %"
          f" (minimum degree), {100 * given_row[at].mean():.1f} % (row order)")
print(f"largest missing |P| {hidden[hi, hj]:.5f} at distance {steps[hi, hj]}")
center = (side // 2) * side + side // 2
print(f"central site: 2 P_ii {2 * P[center, center]:.5f}, sum of P_ij^2 over"
      f" H pattern {np.sum(P[center, pattern[center]]**2):.5f}")
print(f"exchange energy, all pairs {E_full:.6f} eV per site")
print(f"  error, H pattern only    {1000 * (exchange(pattern) - E_full):.3f}"
      " meV per site")
print(f"  error, delivered pattern {1000 * (exchange(given) - E_full):.3f}"
      " meV per site")
print("columns: R | wanted pairs | padded fill | factor work |")
print("  padded inversion work | sparse-factor work | E_x error meV/site")
for row in table:
    print("%3d %6d %6d %8d %8d %8d %10.4f" % row)
base, run = table[0], table[3]
print(f"R = {R_run} over R = 1: fill x {run[2] / base[2]:.2f}, padded work x"
      f" {run[4] / base[4]:.2f}, sparse-factor work x {run[5] / base[5]:.2f}")
print(f"R = {R_run} errors of P: padded {error_pad:.2e},"
      f" sparse factor {error_ext:.2e}")
print(f"R = {R_run}, padded order: closed set {fill(closed4)} pairs,"
      f" padded fill {fill(cols4)}")
print(f"chain N = {n_c}, R = {r_c}: padded work {work_pad_c},"
      f" sparse-factor work {work_thin_c}")
print(f"R = {R_f} padded factor: {fill(cols3)} places, nonzero for H {nz_H},"
      f" for H plus exchange {nz_F}")
print("all assertions hold")
```

Output:

```
Gaussian chain: 12 functions, exponent 0.4 bohr^-2, spacing 3.0 bohr
pair 5 sites apart: overlap 2.86e-20, P 0.03757
  Coulomb element J  1.77e-18 eV
  exchange element K 0.06981 eV
  K with P cut beyond 2 sites -3.31e-05 eV
lattice 16 x 16, N = 256, hopping 1.0 eV, site energies +-1.0 eV, U 4.0 eV
gap 2.0000 eV
poles 12, scale s 2.0305 eV, error bound 1.14e-11
largest error of delivered P elements 1.83e-12
band energy, selected inversion -1.98075058 eV per site
band energy, diagonalization    -1.98075058 eV per site
pairs: all 32640, in H 480, delivered 1923
distance 2: delivered 45.4 % (minimum degree), 48.4 % (row order)
distance 4: delivered 14.6 % (minimum degree), 24.1 % (row order)
distance 6: delivered 7.1 % (minimum degree), 15.8 % (row order)
largest missing |P| 0.16532 at distance 2
central site: 2 P_ii 0.78426, sum of P_ij^2 over H pattern 0.65624
exchange energy, all pairs -1.788055 eV per site
  error, H pattern only    55.652 meV per site
  error, delivered pattern 36.620 meV per site
columns: R | wanted pairs | padded fill | factor work |
  padded inversion work | sparse-factor work | E_x error meV/site
  1    480   1923    11558    23116    23116    55.6520
  2   1378   5464    76626   153252    47282    24.7824
  3   2634   8735   186410   372820    50468     5.3444
  4   4190  11170   305720   611440    60756     2.5285
  6   7980  16116   640289  1280578    81365     0.3760
 30  32640  32640  2796160  5592320   171671     0.0000
R = 4 over R = 1: fill x 5.81, padded work x 26.45, sparse-factor work x 2.63
R = 4 errors of P: padded 1.83e-12, sparse factor 1.83e-12
R = 4, padded order: closed set 10313 pairs, padded fill 11170
chain N = 60, R = 5: padded work 1690, sparse-factor work 344
R = 3 padded factor: 8735 places, nonzero for H 3030, for H plus exchange 8735
all assertions hold
```
